# Inferring the inversion coefficient of a saturated MOS transistor from its transconductance efficiency: a numerical check

```python
"""Inversion coefficient from the transconductance efficiency of a saturated MOSFET.

Result under test:  IC = (1 - G)/G**2,  G = n*UT*gm/ID,
for a long channel in saturation; n = slope factor, UT = kT/e,
IC = ID/Ispec, Ispec = 2*n*mobility*Cox*UT**2*W/L.
q = inversion charge per area / (2*n*Cox*UT); 2q + ln q = (VP - V)/UT.
References: numerical integration of the channel charge, and a surface-potential
model that keeps the full square-root depletion charge.
Lengths in cm, except airy_length and layer in m; capacitances in F/cm2.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.optimize import brentq
from scipy.special import lambertw

e = const.e
T = 300.0
n = 1.3
efficiency = 15.0                       # gm/ID, 1/V
UT = const.k * T / e


def infer_ic(slope, thermal_voltage, gm_over_id):
    G = slope * thermal_voltage * gm_over_id
    return (1 - G) / G**2


def charge(x):
    """Solve 2q + ln q = x."""
    return float(np.real(lambertw(2 * np.exp(x)))) / 2


def integrated_current(vp, vd):
    """Normalized current: integral of charge over channel voltage."""
    return quad(lambda v: charge(vp - v), 0, vd,
                epsabs=1e-12, epsrel=1e-11, limit=300)[0]


# Charge model: current and its numerical gate derivative against the formulas.
step = 1e-3
worst_ic = 0.0
for vp in (-4.0, -1.0, 2.0, 8.0, 20.0):
    far = vp + 45.0                     # drain charge is negligible here
    current = integrated_current(vp, far)
    slope_i = (integrated_current(vp + step, far)
               - integrated_current(vp - step, far)) / (2 * step)
    inferred = infer_ic(1.0, 1.0, slope_i / current)
    worst_ic = max(worst_ic, abs(inferred / current - 1))
# finite differencing is amplified by 1/(1-G) in weak inversion
assert worst_ic < 1e-4

vp, vd = 2.0, 2.0                       # drain charge matters here
current = integrated_current(vp, vd)
slope_i = (integrated_current(vp + step, vd)
           - integrated_current(vp - step, vd)) / (2 * step)
qs, qd = charge(vp), charge(vp - vd)
assert abs(current - (qs**2 + qs - qd**2 - qd)) < 1e-8
assert abs(slope_i / current - 1 / (1 + qs + qd)) < 1e-6

# The requested inference.
G = n * UT * efficiency
q = 1 / G - 1
IC = infer_ic(n, UT, efficiency)
assert abs(IC - 1.95) < 0.005
vp_here = 2 * q + np.log(q)
assert abs(integrated_current(vp_here, 50.0) - IC) < 1e-7
sensitivity = -(2 * q + 1) / q
h = 1e-5
numeric_sensitivity = (np.log(infer_ic(n, UT, efficiency * (1 + h)))
                       - np.log(infer_ic(n, UT, efficiency * (1 - h)))) / (2*h)
assert abs(sensitivity - numeric_sensitivity) < 1e-6


# Surface-potential model. Gate voltage vg is measured from flat band;
# gamma is the body factor and phi2 twice the bulk Fermi potential.
def source_potential(vg, gamma, phi2, ut):
    psi_p = (-gamma / 2 + np.sqrt(gamma**2 / 4 + vg))**2

    def balance(psi):
        return ((vg - psi)**2 / gamma**2 - psi
                - ut * np.exp((psi - phi2) / ut))
    psi_s = brentq(balance, phi2 - 10 * ut, psi_p, xtol=1e-14, rtol=1e-14)
    return psi_s, psi_p


def sheet_current(vg, gamma, phi2, ut):
    """Saturated current/(mobility*Cox*W/L), and its drift part, in V^2.

    The integral of charge over channel voltage is rewritten over surface
    potential, where the integrand stays finite at pinch-off.
    """
    psi_s, psi_p = source_potential(vg, gamma, phi2, ut)

    def drift(psi):
        return vg - psi - gamma * np.sqrt(psi)

    def other(psi):
        return (ut * (2 * (vg - psi) + gamma**2)
                / (vg - psi + gamma * np.sqrt(psi)))
    a = quad(drift, psi_s, psi_p, epsabs=1e-15, epsrel=1e-11)[0]
    b = quad(other, psi_s, psi_p, epsabs=1e-15, epsrel=1e-11)[0]
    return a + b, a


def sheet_efficiency(vg, gamma, phi2, ut):
    dv = 0.01 * ut
    up = sheet_current(vg + dv, gamma, phi2, ut)[0]
    down = sheet_current(vg - dv, gamma, phi2, ut)[0]
    return (up - down) / (2 * dv) / sheet_current(vg, gamma, phi2, ut)[0]


def matched_device(phi2, ut):
    """Find the bias with the same n and G; return IC, drift share, bias."""
    def device(psi_p):
        gamma = 2 * (n - 1) * np.sqrt(psi_p)
        return psi_p + gamma * np.sqrt(psi_p), gamma

    def mismatch(psi_p):
        vg, gamma = device(psi_p)
        return n * ut * sheet_efficiency(vg, gamma, phi2, ut) - G
    psi_p = brentq(mismatch, phi2 - 2 * ut, phi2 + 15 * ut, xtol=1e-11)
    vg, gamma = device(psi_p)
    total, drift = sheet_current(vg, gamma, phi2, ut)
    return total / (2 * n * ut**2), drift / total, vg, gamma


# Rough typical values for a long bulk-silicon transistor.
NA = 2e17                               # cm^-3
ni = 1e10                               # cm^-3
mobility = 400.0                        # cm2/Vs
W = L = 10e-4                           # cm
VDS = 1.0                               # V
eps0 = const.epsilon_0 / 100            # F/cm
eps_si, eps_ox = 11.7 * eps0, 3.9 * eps0
phi2 = 2 * UT * np.log(NA / ni)

sheet = [matched_device(phi2, UT / factor) for factor in (1, 4, 16)]
errors = [item[0] / IC - 1 for item in sheet]
drift_share = q / (1 + q)
drift_errors = [abs(item[1] - drift_share) for item in sheet]
assert abs(errors[0]) < 0.15
assert 3 < errors[0] / errors[1] < 5    # first order in thermal voltage
assert 3 < errors[1] / errors[2] < 5
assert drift_errors[2] < 0.005 and drift_errors[2] < drift_errors[0]

# Device quantities.
_, _, vg, gamma = sheet[0]
tox = gamma * eps_ox / np.sqrt(2 * e * eps_si * NA)
Cox = eps_ox / tox
Ispec = 2 * n * mobility * Cox * UT**2 * W / L
ID = IC * Ispec
gm = efficiency * ID
Q_density = 2 * n * Cox * UT * q / e

# Neglected effects, each sized alone.
q_drain = charge(vp_here - 0.2 / UT)
finite_drain = (1 + q) / (1 + q + q_drain) - 1


def log_mobility(gate):
    psi, _ = source_potential(gate, gamma, phi2, UT)
    depletion = gamma * np.sqrt(psi)
    inversion = gate - psi - depletion
    field = Cox * (depletion + inversion / 2) / eps_si
    return -np.log(1 + (field / 0.67e6)**1.6)   # rough universal trend


dv = 1e-3
mobility_slope = (log_mobility(vg + dv) - log_mobility(vg - dv)) / (2 * dv)
IC_mobility = infer_ic(n, UT, efficiency - mobility_slope)

vsat = 1e7                              # cm/s, rough
lam = 2 * mobility * UT / (vsat * L)
velocity_slope = -lam / (1 + lam * q) * q / ((2 * q + 1) * n * UT)
IC_velocity = infer_ic(n, UT, efficiency - velocity_slope)

psi_s, psi_p = source_potential(vg, gamma, phi2, UT)
surface_density = NA * np.exp((psi_s - phi2) / UT)
degeneracy = surface_density / 2.8e19 / np.sqrt(8)
IC_degenerate = infer_ic(n, UT * (1 + degeneracy), efficiency)

field_si = Cox * gamma * np.sqrt(psi_s) / eps_si * 100       # V/m
mass_z = 0.916 * const.m_e
airy_length = (const.hbar**2 / (2 * mass_z * e * field_si))**(1 / 3)
layer = 2 / 3 * 2.338 * airy_length                            # m
layer_fraction = layer * 100 * eps_ox / eps_si / tox

V_ox = vg - psi_s
field_ox = V_ox / tox                                           # V/cm
barrier = 3.1                                                   # eV, rough
action = (4 * np.sqrt(2 * 0.42 * const.m_e * e)
          / (3 * const.hbar * field_ox * 100)
          * (barrier**1.5 - (barrier - V_ox)**1.5))
shortening = (np.sqrt(2 * eps_si / (e * NA))
              * (np.sqrt(psi_p + VDS) - np.sqrt(psi_p)))
junction_field = np.sqrt(2 * e * NA * (1.0 + VDS) / eps_si)
UT_hot = const.k * 310 / e

print(f"temperature: {T:.0f} K; thermal voltage: {UT*1e3:.3f} mV")
print(f"slope factor n: {n:.2f}; gm/ID: {efficiency:.1f} 1/V")
print(f"weak-inversion ceiling of gm/ID: {1/(n*UT):.2f} 1/V")
print(f"normalized efficiency G: {G:.5f}")
print(f"source charge q: {q:.5f}")
print(f"inversion coefficient IC: {IC:.4f}")
print(f"strong-inversion shortcut 1/G^2: {1/G**2:.3f}")
print(f"drift share of current: {100*drift_share:.1f} %")
print(f"sensitivity dlnIC/dln(gm/ID): {sensitivity:.3f}")
print(f"IC for n=1.25: {infer_ic(1.25, UT, efficiency):.3f}")
print(f"IC for n=1.35: {infer_ic(1.35, UT, efficiency):.3f}")
print(f"largest relative error, integrated-charge test: {worst_ic:.1e}")
print("rough bulk-silicon device values:")
print(f"doping: {NA:.1e} cm^-3; intrinsic density: {ni:.1e} cm^-3")
print(f"mobility: {mobility:.0f} cm2/Vs; W=L: {L*1e4:.0f} um")
print(f"drain voltage: {VDS:.1f} V")
print(f"body factor: {gamma:.3f} V^0.5; oxide: {tox*1e7:.2f} nm")
print(f"oxide capacitance: {Cox*1e6:.3f} uF/cm2")
print(f"source electron sheet density: {Q_density:.2e} cm^-2")
print(f"specific current: {Ispec*1e6:.4f} uA")
print(f"drain current: {ID*1e6:.4f} uA; gm: {gm*1e6:.3f} uS")
print("surface-potential model at the same G, n set at the pinch-off potential:")
for factor, item, err in zip((1, 4, 16), sheet, errors):
    print(f"UT/{factor}: IC {item[0]:.4f}, shift {100*err:.2f} %, "
          f"drift {100*item[1]:.1f} %")
print("neglected effects, each alone:")
print(f"gm/ID change at VDS=0.2 V: {100*finite_drain:.3f} %")
print(f"mobility slope dln(mu)/dVG at source, without impurity scattering: {mobility_slope:.3f} 1/V")
print(f"IC for that slope (impurity scattering can reverse the shift): {IC_mobility:.3f}")
print(f"IC allowing for velocity saturation: {IC_velocity:.3f}")
print(f"surface electron density: {surface_density:.2e} cm^-3")
print(f"degeneracy rise of D/mobility: {100*degeneracy:.2f} %")
print(f"IC if UT rose by that whole amount (overstates the Fermi-statistics shift about tenfold): {IC_degenerate:.3f}")
print(f"mean depth of lowest quantum level (about half the electrons): {layer*1e9:.2f} nm")
print(f"oxide equivalent of that level's depth, relative to oxide thickness: {100*layer_fraction:.1f} %")
print(f"drain-side shortening of L: {100*shortening/L:.2f} %")
print(f"oxide field: {field_ox/1e6:.3f} MV/cm")
print(f"log10 of oxide tunnelling probability: {-action/np.log(10):.1f}")
print(f"drain junction peak field: {junction_field/1e6:.3f} MV/cm")
print(f"IC if temperature is 310 K: {infer_ic(n, UT_hot, efficiency):.3f}")
print("verified")
```

It prints:

```
temperature: 300 K; thermal voltage: 25.852 mV
slope factor n: 1.30; gm/ID: 15.0 1/V
weak-inversion ceiling of gm/ID: 29.76 1/V
normalized efficiency G: 0.50411
source charge q: 0.98368
inversion coefficient IC: 1.9513
strong-inversion shortcut 1/G^2: 3.935
drift share of current: 49.6 %
sensitivity dlnIC/dln(gm/ID): -3.017
IC for n=1.25: 2.193
IC for n=1.35: 1.739
largest relative error, integrated-charge test: 8.8e-06
rough bulk-silicon device values:
doping: 2.0e+17 cm^-3; intrinsic density: 1.0e+10 cm^-3
mobility: 400 cm2/Vs; W=L: 10 um
drain voltage: 1.0 V
body factor: 0.592 V^0.5; oxide: 7.93 nm
oxide capacitance: 0.435 uF/cm2
source electron sheet density: 1.80e+11 cm^-2
specific current: 0.3026 uA
drain current: 0.5905 uA; gm: 8.858 uS
surface-potential model at the same G, n set at the pinch-off potential:
UT/1: IC 1.8368, shift -5.87 %, drift 48.0 %
UT/4: IC 1.9195, shift -1.63 %, drift 49.2 %
UT/16: IC 1.9431, shift -0.42 %, drift 49.5 %
neglected effects, each alone:
gm/ID change at VDS=0.2 V: -0.154 %
mobility slope dln(mu)/dVG at source, without impurity scattering: -0.187 1/V
IC for that slope (impurity scattering can reverse the shift): 1.880
IC allowing for velocity saturation: 1.943
surface electron density: 1.68e+18 cm^-3
degeneracy rise of D/mobility: 2.12 %
IC if UT rose by that whole amount (overstates the Fermi-statistics shift about tenfold): 1.831
mean depth of lowest quantum level (about half the electrons): 1.87 nm
oxide equivalent of that level's depth, relative to oxide thickness: 7.9 %
drain-side shortening of L: 0.34 %
oxide field: 0.797 MV/cm
log10 of oxide tunnelling probability: -38.1
drain junction peak field: 0.352 MV/cm
IC if temperature is 310 K: 1.766
verified
```
